# Aluminium fraction of a partially relaxed AlGaN film from a and c: a program that tests the result

```python
"""Composition of a partially relaxed c-plane Al(x)Ga(1-x)N film from a and c.

Result under test: x is the only root in [0,1] of
    G(x) = c/c0(x) - 1 + D(x)*(a/a0(x) - 1),   D = 2*C13/C33,
equivalently of a cubic polynomial in x.
a, c   : measured lattice parameters (nm)
a0, c0 : relaxed alloy parameters (nm), linear in x
C13, C33 : elastic stiffnesses (GPa), linear in x
R      : degree of relaxation relative to the template parameter a_s
Binary constants are rough typical room-temperature values.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize

GAN = dict(a=0.3189, c=0.5185, C11=390., C12=145., C13=106., C33=398., C44=105.)
ALN = dict(a=0.3112, c=0.4982, C11=396., C12=137., C13=108., C33=373., C44=116.)


def alloy(name, x):
    return GAN[name] + x * (ALN[name] - GAN[name])


def ratio(x):
    return 2 * alloy("C13", x) / alloy("C33", x)


def residual(x, a, c):
    return c / alloy("c", x) - 1 + ratio(x) * (a / alloy("a", x) - 1)


def cubic(a, c):
    """Coefficients of the cubic, highest power first (GPa nm^2)."""
    A, C, S, T = GAN["a"], GAN["c"], GAN["C33"], 2 * GAN["C13"]
    dA, dC = ALN["a"] - A, ALN["c"] - C
    dS, dT = ALN["C33"] - S, 2 * ALN["C13"] - T
    U, dU = S + T, dS + dT
    cross = A * dC + C * dA
    p3 = -dU * dA * dC
    p2 = dS * dA * c + dT * dC * a - U * dA * dC - dU * cross
    p1 = ((S * dA + dS * A) * c + (T * dC + dT * C) * a
          - U * cross - dU * A * C)
    p0 = S * A * c + T * C * a - U * A * C
    return np.array([p3, p2, p1, p0])


def admissible(a, c):
    roots = np.roots(cubic(a, c))
    return [r.real for r in roots if abs(r.imag) < 1e-9 and 0 <= r.real <= 1]


def solve(a, c):
    found = admissible(a, c)
    assert len(found) == 1
    return found[0]


def minimized_strain(x, basal_change=0.0):
    """Free strains (zz, yz, xz) per unit in-plane strain, by energy minimum."""
    c11 = alloy("C11", x) + basal_change
    c12, c13 = alloy("C12", x), alloy("C13", x)
    stiff = np.diag([c11, c11, alloy("C33", x), alloy("C44", x),
                     alloy("C44", x), (c11 - c12) / 2])
    stiff[0, 1] = stiff[1, 0] = c12
    for i in (0, 1):
        stiff[i, 2] = stiff[2, i] = c13

    def energy(free):
        strain = np.array([1., 1., free[0], free[1], free[2], 0.])
        return 0.5 * strain @ stiff @ strain / 100
    return minimize(energy, [0.1, 0.2, -0.1], jac="3-point",
                    method="BFGS", options={"gtol": 1e-7}).x


# Energy minimum against the strain ratio; basal stiffness must not matter.
for x in (0.0, 0.35, 1.0):
    for change in (0.0, 60.0):
        free = minimized_strain(x, change)
        assert abs(free[0] + ratio(x)) < 2e-6
        assert np.max(np.abs(free[1:])) < 2e-6

# Films of known composition and relaxation, then inversion by the cubic.
worst_recovery = 0.0
c_floor = 0.95 * ALN["c"]
for x in np.linspace(0.05, 0.95, 7):
    strain_ratio = minimized_strain(x)[0]
    for template in (GAN["a"], ALN["a"]):
        for R in np.linspace(0, 1, 5):
            a = template + R * (alloy("a", x) - template)
            c = alloy("c", x) * (1 + strain_ratio * (a / alloy("a", x) - 1))
            assert c > c_floor
            worst_recovery = max(worst_recovery, abs(solve(a, c) - x))
assert worst_recovery < 1e-5

# Lower bound on the slope of G against finite-difference slopes.
numerator = 2 * (ALN["C13"] * GAN["C33"] - GAN["C13"] * ALN["C33"])
slope_D_max = numerator / ALN["C33"]**2
drop_a, drop_c = GAN["a"] - ALN["a"], GAN["c"] - ALN["c"]
bound_c = c_floor * drop_c / GAN["c"]**2
bound_a = ratio(0) * ALN["a"] * drop_a / GAN["a"]**2
bound_D = slope_D_max * (GAN["a"] / ALN["a"] - 1)
slope_bound = bound_c + bound_a - bound_D
h = 1e-5
slopes = [(residual(x + h, a, c) - residual(x - h, a, c)) / (2 * h)
          for x in np.linspace(0, 1, 21)
          for a in np.linspace(ALN["a"], GAN["a"], 9)
          for c in np.linspace(c_floor, 1.03 * GAN["c"], 9)]
assert 0 < slope_bound <= min(slopes)

# Worked example.
a, c = 0.3130, 0.5075
coeff = cubic(a, c)
roots = np.sort_complex(np.roots(coeff))
x = solve(a, c)
assert abs(x - brentq(residual, 0, 1, args=(a, c), xtol=1e-13)) < 1e-9
others = [r.real for r in roots if abs(r - x) > 1e-6]
assert np.max(np.abs(roots.imag)) < 1e-9 and len(others) == 2
for r in others:
    assert min(alloy("C33", r), alloy("a", r), alloy("c", r)) < 0
a0, c0, D = alloy("a", x), alloy("c", x), ratio(x)
strain_a, strain_c = a / a0 - 1, c / c0 - 1
R = (a - ALN["a"]) / (a0 - ALN["a"])
assert 0 < R < 1
G0, G1 = residual(0, a, c), residual(1, a, c)
assert G0 < 0 < G1
x_line = G0 / (G0 - G1)
assert abs(x_line - x) < 0.02
x_from_a = (GAN["a"] - a) / drop_a
x_from_c = (GAN["c"] - c) / drop_c

# A cell expanded in both directions has no admissible composition.
bad_a, bad_c = 0.3189, 0.5200
assert residual(0, bad_a, bad_c) > 0 and not admissible(bad_a, bad_c)
bad_roots = np.roots(cubic(bad_a, bad_c))
bad_x = bad_roots[np.argmin(np.abs(bad_roots))].real

# Sensitivities from implicit differentiation against repeated solutions.
slope_D = numerator / alloy("C33", x)**2
slope_G = c * drop_c / c0**2 + D * a * drop_a / a0**2 + slope_D * strain_a
dx_da, dx_dc = -D / (a0 * slope_G), -1 / (c0 * slope_G)
step = 1e-5
fd_a = (solve(a + step, c) - solve(a - step, c)) / (2 * step)
fd_c = (solve(a, c + step) - solve(a, c - step)) / (2 * step)
assert abs(fd_a / dx_da - 1) < 1e-5 and abs(fd_c / dx_dc - 1) < 1e-5
sigma = 5e-5
sigma_x = sigma * np.hypot(dx_da, dx_dc)


# Neglected effects, each obtained by solving the changed problem again.
def changed_shift(function):
    return brentq(function, -0.2, 1.2, xtol=1e-13) - x


def scaled_ratio(y, factor):
    return (c / alloy("c", y) - 1
            + factor * ratio(y) * (a / alloy("a", y) - 1))


shift_D = changed_shift(lambda y: scaled_ratio(y, 1.1))
shift_fixed = changed_shift(lambda y: scaled_ratio(y, ratio(0) / ratio(y)))
bow = 5e-4
shift_bow = changed_shift(
    lambda y: c / (alloy("c", y) - bow * y * (1 - y)) - 1
    + ratio(y) * (a / (alloy("a", y) - bow * y * (1 - y)) - 1))
shift_log = changed_shift(
    lambda y: np.log(c / alloy("c", y)) + ratio(y) * np.log(a / alloy("a", y)))
expansion, offset_K = 5e-6, 10.0
cold = 1 + expansion * offset_K
shift_T = solve(a / cold, c / cold) - x

# Refraction for the symmetric 0002 reflection, free-electron index.
wavelength = 0.15406
r_e = constants.physical_constants["classical electron radius"][0] * 1e9
cell_volume = np.sqrt(3) / 2 * a**2 * c
electrons = 2 * (13 * x + 31 * (1 - x) + 7)
delta = r_e * wavelength**2 * electrons / cell_volume / (2 * np.pi)
theta = np.arcsin(wavelength / c)
inside = np.arccos(np.cos(theta) / (1 - delta))
c_snell = wavelength / ((1 - delta) * np.sin(inside))
dc_refraction = c * delta / np.sin(theta)**2
assert abs((c_snell - c) / dc_refraction - 1) < 1e-3
shift_refraction = solve(a, c_snell) - x

# Piezoelectric strain, field limited to gap / thickness.
gap_eV, thickness_nm, e33 = 4.8, 500.0, 1.0
field = gap_eV / (thickness_nm * 1e-9)
piezo_strain = e33 * field / (alloy("C33", x) * 1e9)
shift_piezo = changed_shift(lambda y: residual(y, a, c)
                            - e33 * field / (alloy("C33", y) * 1e9))
a_strained = ALN["a"] * 0.999
R_strained = (a - a_strained) / (a0 - a_strained)

print("GaN a, c (nm):", GAN["a"], GAN["c"])
print("AlN a, c (nm):", ALN["a"], ALN["c"])
print("GaN C13, C33 (GPa):", GAN["C13"], GAN["C33"])
print("AlN C13, C33 (GPa):", ALN["C13"], ALN["C33"])
print(f"measured a, c (nm): {a:.4f} {c:.4f}")
print("cubic p3, p2, p1, p0 (GPa nm^2):", *[f"{p:.6f}" for p in coeff])
print("three roots x (1):", *[f"{r.real:.4f}" for r in roots])
for r in others:
    print(f"at x={r:.2f}: C33 (GPa) {alloy('C33', r):.1f},",
          f"a0, c0 (nm) {alloy('a', r):.4f} {alloy('c', r):.4f}")
print(f"G(0), G(1) (1): {G0:.6f} {G1:.6f}")
print(f"straight-line estimate of x (1): {x_line:.4f}")
print(f"selected x (1): {x:.4f} = {100*x:.2f} percent Al")
print(f"relaxed a0, c0 at x (nm): {a0:.5f} {c0:.5f}")
print(f"C13, C33 at x (GPa): {alloy('C13', x):.2f} {alloy('C33', x):.2f}")
print(f"D at x; D of GaN; D of AlN (1): {D:.4f} {ratio(0):.4f} {ratio(1):.4f}")
print(f"strain in-plane, along c (percent): {100*strain_a:.4f} {100*strain_c:.4f}")
print(f"relaxation R on AlN (1): {R:.4f}")
print(f"x from a alone, c alone (1): {x_from_a:.4f} {x_from_c:.4f}")
print(f"slope bound terms c, a, D (1): {bound_c:.5f} {bound_a:.5f} {bound_D:.5f}")
print(f"slope bound; smallest sampled slope (1): {slope_bound:.5f} {min(slopes):.5f}")
print(f"largest error in recovered x (1): {worst_recovery:.1e}")
print(f"expanded cell a, c (nm): {bad_a:.4f} {bad_c:.4f}")
print(f"expanded cell G(0), nearest root (1): "
      f"{residual(0, bad_a, bad_c):.5f} {bad_x:.4f}")
print(f"slope G' at x (1): {slope_G:.5f}")
print(f"dx/da, dx/dc (1/nm): {dx_da:.2f} {dx_dc:.2f}")
print(f"assumed error of a and of c (nm): {sigma:.5f}")
print(f"resulting random error of x (1): {sigma_x:.4f}")
print(f"shift of x, D raised 10 percent (1): {shift_D:+.4f}")
print(f"shift of x, GaN ratio D throughout (1): {shift_fixed:+.4f}")
print(f"assumed downward bowing of a0 and c0 (nm): {bow:.4f}")
print(f"shift of x, bowing (1): {shift_bow:+.4f}")
print(f"shift of x, logarithmic strain (1): {shift_log:+.5f}")
print(f"expansion (1/K), sample hotter by (K): {expansion:.1e} {offset_K:.0f}")
print(f"shift of x, correcting temperature (1): {shift_T:+.4f}")
print(f"X-ray wavelength (nm), 0002 Bragg angle (deg): "
      f"{wavelength:.5f} {np.degrees(theta):.3f}")
print(f"index decrement delta (1): {delta:.3e}")
print(f"refraction correction of c (nm): {dc_refraction:.6f}")
print(f"shift of x, correcting refraction (1): {shift_refraction:+.4f}")
print(f"gap (eV), thickness (nm), e33 (C/m2): {gap_eV} {thickness_nm:.0f} {e33}")
print(f"field limit (MV/cm): {field/1e8:.3f}")
print(f"piezoelectric strain limit (1): {piezo_strain:.2e}")
print(f"shift of x, piezoelectric, either sign (1): {abs(shift_piezo):.5f}")
print(f"R if template a is 0.1 percent smaller (1): {R_strained:.4f}")
print("PASS")
```

It prints:

```
GaN a, c (nm): 0.3189 0.5185
AlN a, c (nm): 0.3112 0.4982
GaN C13, C33 (GPa): 106.0 398.0
AlN C13, C33 (GPa): 108.0 373.0
measured a, c (nm): 0.3130 0.5075
cubic p3, p2, p1, p0 (GPa nm^2): 0.003283 -0.242859 3.557483 -2.044684
three roots x (1): 0.5991 19.1834 54.2035
at x=19.18: C33 (GPa) -81.6, a0, c0 (nm) 0.1712 0.1291
at x=54.20: C33 (GPa) -957.1, a0, c0 (nm) -0.0985 -0.5818
G(0), G(1) (1): -0.031070 0.022017
straight-line estimate of x (1): 0.5853
selected x (1): 0.5991 = 59.91 percent Al
relaxed a0, c0 at x (nm): 0.31429 0.50634
C13, C33 at x (GPa): 107.20 383.02
D at x; D of GaN; D of AlN (1): 0.5597 0.5327 0.5791
strain in-plane, along c (percent): -0.4096 0.2293
relaxation R on AlN (1): 0.5830
x from a alone, c alone (1): 0.7662 0.5419
slope bound terms c, a, D (1): 0.03574 0.01255 0.00123
slope bound; smallest sampled slope (1): 0.04706 0.04724
largest error in recovered x (1): 9.4e-09
expanded cell a, c (nm): 0.3189 0.5200
expanded cell G(0), nearest root (1): 0.00289 -0.0557
slope G' at x (1): 0.05365
dx/da, dx/dc (1/nm): -33.20 -36.81
assumed error of a and of c (nm): 0.00005
resulting random error of x (1): 0.0025
shift of x, D raised 10 percent (1): +0.0042
shift of x, GaN ratio D throughout (1): -0.0021
assumed downward bowing of a0 and c0 (nm): 0.0005
shift of x, bowing (1): -0.0085
shift of x, logarithmic strain (1): +0.00014
expansion (1/K), sample hotter by (K): 5.0e-06 10
shift of x, correcting temperature (1): +0.0015
X-ray wavelength (nm), 0002 Bragg angle (deg): 0.15406 17.672
index decrement delta (1): 1.346e-05
refraction correction of c (nm): 0.000074
shift of x, correcting refraction (1): -0.0027
gap (eV), thickness (nm), e33 (C/m2): 4.8 500 1.0
field limit (MV/cm): 0.096
piezoelectric strain limit (1): 2.51e-05
shift of x, piezoelectric, either sign (1): 0.00047
R if template a is 0.1 percent smaller (1): 0.6212
PASS
```
